# Why a quadratic band edge emits a perpendicular complex-wavevector branch: verification in Python

```python
# RESULT UNDER TEST
# An analytic band E(k), real for real k, with E'(k0)=0 and a=E''(k0)!=0,
# has exactly one further curve of real energy through k0. It leaves at a
# right angle to the real axis. With E-E0 = a*w^2/2, w = i*q, kappa = k-k0:
#   Re kappa = A q^2 + O(q^4),  Im kappa = q - (2A^2-B) q^3 + O(q^5),
#   A = b/(6a),  B = c/(24a) - b^2/(72a^2),  b, c = third, fourth derivative.
# Model: chain of spacing d, E = onsite + 2 t1 cos(theta) + 2 t2 cos(2 theta),
# theta = k*d. Energies in eV, lengths in nm. Depth = E0 - E below a minimum.
import math
import numpy as np
import sympy as sp
from scipy import constants as const

hbar2_over_me = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2


def band(theta, hop):
    onsite, t1, t2 = hop
    return onsite + 2*t1*np.cos(theta) + 2*t2*np.cos(2*theta)


def derivatives(theta0, hop):
    """Second to fourth derivative from contour averages of the band."""
    phi = 2*np.pi*np.arange(64)/64
    radius = 0.5
    values = band(theta0 + radius*np.exp(1j*phi), hop)
    return [math.factorial(n)*np.mean(values*np.exp(-1j*n*phi)).real/radius**n
            for n in (2, 3, 4)]


def series_offset(energy_offset, derivs):
    """Offset kappa*d on the evanescent branch, through third order."""
    a, b, c = derivs
    q = np.sqrt(-2*energy_offset/a)
    A = b/(6*a)
    B = c/(24*a) - b**2/(72*a**2)
    return A*q**2 + 1j*(q - (2*A**2 - B)*q**3)


def evanescent_offset(energy, theta0, hop):
    """Decaying solution of the chain recurrence nearest to theta0."""
    onsite, t1, t2 = hop
    factors = np.roots([t2, t1, onsite - energy, t1, t2])
    thetas = -1j*np.log(factors.astype(complex))
    thetas = thetas[thetas.imag > 1e-9]
    return thetas[np.argmin(abs(thetas - theta0))] - theta0


def real_energy_crossings(theta0, hop, radius=0.05):
    """Number of points on a small circle where Im E changes sign."""
    phi = (np.arange(360) + 0.5)*2*np.pi/360
    signs = np.sign(band(theta0 + radius*np.exp(1j*phi), hop).imag)
    return int(np.sum(signs != np.roll(signs, 1)))


# Inputs: rough typical values for the silicon conduction valley
lattice = 0.54        # nm
valley_fraction = 0.85  # of the distance from zone centre to X
mass_long = 0.9       # electron masses
mass_trans = 0.2      # electron masses
gap = 1.1             # eV
permittivity = 12.0   # relative
temperature = 300.0   # K
doping_cm3 = 1e17     # cm^-3
bending = 0.5         # V
depth = 0.10          # eV, main case

d = lattice/4
k0 = valley_fraction*2*np.pi/lattice
theta0 = k0*d
t2 = hbar2_over_me/(mass_long*d**2*8*np.sin(theta0)**2)
t1 = -4*t2*np.cos(theta0)
onsite = -(2*t1*np.cos(theta0) + 2*t2*np.cos(2*theta0))
hop = (onsite, t1, t2)
derivs = derivatives(theta0, hop)
a, b, c = derivs
A = b/(6*a)

# The valley is the global minimum, at zero energy, with the intended mass
grid = np.linspace(0, np.pi, 20001)
assert abs(grid[np.argmin(band(grid, hop))] - theta0) < 2e-4
assert abs(band(grid, hop).min()) < 1e-6
mass_check = hbar2_over_me/(a*d**2)
assert abs(mass_check/mass_long - 1) < 1e-9

# General series inversion, with arbitrary derivatives
sa, sb, sc, w = sp.symbols('a b c w', nonzero=True)
sA = sb/(6*sa)
sB = sc/(24*sa) - sb**2/(72*sa**2)
kap = w - sA*w**2 + (2*sA**2 - sB)*w**3
energy_poly = sp.expand(sa*kap**2/2 + sb*kap**3/6 + sc*kap**4/24)
assert sp.simplify(energy_poly.coeff(w, 2) - sa/2) == 0
assert sp.simplify(energy_poly.coeff(w, 3)) == 0
assert sp.simplify(energy_poly.coeff(w, 4)) == 0

# Recurrence roots against the series: remainders must scale as q^4 and q^5
remainders = []
for q in (0.10, 0.05):
    shift = -a*q**2/2
    remainders.append(evanescent_offset(shift, theta0, hop)
                      - series_offset(shift, derivs))
order_re = np.log2(abs(remainders[0].real/remainders[1].real))
order_im = np.log2(abs(remainders[0].imag/remainders[1].imag))
assert abs(order_re - 4) < 0.1 and abs(order_im - 5) < 0.1

# Right angle: the deviation from vertical vanishes as A*q
q = 0.01
near = evanescent_offset(-a*q**2/2, theta0, hop)
assert abs(near.real/near.imag/(A*q) - 1) < 1e-2

# Exactly two solutions near k0, and exactly two curves of real energy
phi = 2*np.pi*np.arange(400)/400
z = 0.6*np.exp(1j*phi)
slope = -2*t1*np.sin(theta0 + z) - 4*t2*np.sin(2*(theta0 + z))
root_count = np.mean(z*slope/(band(theta0 + z, hop) + depth))
assert abs(root_count - 2) < 1e-8
crossings = real_energy_crossings(theta0, hop)
assert crossings == 4

# Even extremum (local maximum at k=0): the branch is strictly vertical.
# The band top is at theta = pi, so propagating states coexist at this energy.
top = band(0.0, hop)
even = evanescent_offset(top + 0.01, 0.0, hop)
assert abs(even.real) < 1e-10
assert abs(even - series_offset(0.01, derivatives(0.0, hop))) < 1e-5

# Quartic minimum: downward branches at 45 degrees, vertical one goes up
quartic = (6*t2, -4*t2, t2)
quartic_root = evanescent_offset(-1e-4, 0.0, quartic)
quartic_angle = np.degrees(np.arctan2(quartic_root.imag,
                                      abs(quartic_root.real)))
assert abs(quartic_angle - 45) < 0.1
assert band(0.1j, quartic).real > 0
quartic_crossings = real_energy_crossings(0.0, quartic)
assert quartic_crossings == 8

# Real space: drive the end of a finite chain and read off the wavevector
sites = 300
H = (onsite*np.eye(sites)
     + t1*(np.eye(sites, k=1) + np.eye(sites, k=-1))
     + t2*(np.eye(sites, k=2) + np.eye(sites, k=-2)))
source = np.zeros(sites)
source[0] = 1.0
psi = np.linalg.solve(-depth*np.eye(sites) - H, source)
n = 10
P, Q = np.linalg.solve([[psi[n+1], -psi[n]], [psi[n+2], -psi[n+1]]],
                       [psi[n+2], psi[n+3]])
driven = np.arccos(P/(2*np.sqrt(Q))) - theta0 - 0.5j*np.log(Q)
main = evanescent_offset(-depth, theta0, hop)
main_series = series_offset(-depth, derivs)
assert abs(driven - main) < 1e-8
assert abs(main - main_series) < 5e-4

# Two-band toy model: q is shortened by sqrt(1 - depth/gap). This is no estimate
# for the silicon valley: the model couples states of equal wavevector, which
# are nearly 4 eV apart there, while 1.1 eV is the indirect gap. Pseudopotential
# bands give Im kappa within about 0.1% of the parabolic q at 0.10 eV.
q_parabolic = np.sqrt(2*mass_long*depth/hbar2_over_me)
coupling = np.sqrt(gap*hbar2_over_me/(2*mass_long))
two_band_factor = np.sqrt(1 - depth/gap)
off = 1j*coupling*q_parabolic*two_band_factor
levels = np.linalg.eigvals(np.array([[gap/2, off], [off, -gap/2]]))
assert np.max(abs(levels.imag)) < 1e-10
assert abs(levels.real.max() - (gap/2 - depth)) < 1e-10
# Closed gap (linear crossing): imaginary kappa gives imaginary energy
crossing_levels = np.linalg.eigvals(np.array([[0, off], [off, 0]]))
assert np.max(abs(crossing_levels.real)) < 1e-10
assert np.min(abs(crossing_levels.imag)) > 0.01

# Sizes of neglected effects
tail = d/(2*main.imag)
tail_trans = 1/(2*np.sqrt(2*mass_trans*depth/hbar2_over_me))
thermal = const.k*temperature/const.e
eps = permittivity*const.epsilon_0
field = np.sqrt(2*const.e*doping_cm3*1e6*bending/eps)  # V/m
width = 2*bending/field*1e9


def image_energy(distance_nm):
    return const.e/(16*np.pi*eps*distance_nm*1e-9)


print(f"lattice constant (rough) = {lattice:.2f} nm")
print(f"layer spacing d = {d:.4f} nm")
print(f"valley position / X distance (rough) = {valley_fraction:.2f}")
print(f"valley wavevector k0 = {k0:.3f} 1/nm, k0*d = {theta0:.4f} rad")
print(f"longitudinal mass (rough) = {mass_long:.2f} m_e")
print(f"hbar^2/m_e = {hbar2_over_me:.5f} eV nm^2")
print(f"hoppings t1 = {t1:.4f} eV, t2 = {t2:.4f} eV")
print(f"onsite energy (minimum at zero) = {onsite:.4f} eV")
print(f"E'' = {a*d**2:.5f} eV nm^2")
print(f"E''' = {b*d**3:.6f} eV nm^3")
print(f"E'''' = {c*d**4:.3e} eV nm^4")
print(f"bending coefficient A = {A*d:.5f} nm")
B = c/(24*a) - b**2/(72*a**2)
print(f"cubic coefficient 2A^2-B = {(2*A**2 - B)*d**2:.6f} nm^2")
print("branch from recurrence roots; angle is that of the chord from k0:")
for step in (0.01, 0.03, 0.10, 0.30):
    kappa = evanescent_offset(-step, theta0, hop)/d
    q = np.sqrt(2*mass_long*step/hbar2_over_me)
    angle = np.degrees(np.angle(kappa))
    print(f" depth {step:.2f} eV: q {q:.4f}, Im {kappa.imag:.4f}, "
          f"Re {kappa.real:.5f} 1/nm, angle {angle:.2f} deg")
print(f"series at {depth:.2f} eV: Im {main_series.imag/d:.4f}, "
      f"Re {main_series.real/d:.5f} 1/nm")
print(f"driven chain at {depth:.2f} eV: Im {driven.imag/d:.4f}, "
      f"Re {driven.real/d:.5f} 1/nm")
print(f"remainder orders: Re {order_re:.2f}, Im {order_im:.2f}")
print(f"solutions near k0 (contour count) = {root_count.real:.4f}")
print(f"real-energy rays: quadratic {crossings}, quartic {quartic_crossings}")
print(f"quartic minimum, downward branch angle = {quartic_angle:.2f} deg")
print(f"even local maximum, 0.01 eV above: Im = {even.imag/d:.4f} 1/nm, "
      f"|Re| < 1e-9: {abs(even.real/d) < 1e-9}")
print(f"density tail length 1/(2 Im kappa) = {tail:.3f} nm")
print("neglected effects at the main depth:")
print(f" indirect gap (rough) = {gap:.2f} eV, toy two-band factor (not silicon) = "
      f"{two_band_factor:.4f}")
print(f" transverse mass (rough) = {mass_trans:.2f} m_e, "
      f"tail = {tail_trans:.3f} nm")
print(f" thermal energy at {temperature:.0f} K = {thermal:.4f} eV, "
      f"kT/(2 depth) = {thermal/(2*depth):.3f}")
print(f" doping = {doping_cm3:.1e} cm^-3, band bending = {bending:.2f} V")
print(f" relative permittivity (rough) = {permittivity:.1f}")
print(f" contact field = {field*1e-8:.3f} MV/cm, "
      f"depletion width = {width:.1f} nm")
print(f" field energy over one tail length = {field*tail*1e-9:.5f} eV")
print(f" image energy at one tail length = {image_energy(tail):.4f} eV")
print(f" image energy at 2 nm = {image_energy(2.0):.4f} eV")
print("all good")
```

It prints:

```
lattice constant (rough) = 0.54 nm
layer spacing d = 0.1350 nm
valley position / X distance (rough) = 0.85
valley wavevector k0 = 9.890 1/nm, k0*d = 1.3352 rad
longitudinal mass (rough) = 0.90 m_e
hbar^2/m_e = 0.07620 eV nm^2
hoppings t1 = -0.5735 eV, t2 = 0.6142 eV
onsite energy (minimum at zero) = 1.3622 eV
E'' = 0.08467 eV nm^2
E''' = 0.008232 eV nm^3
E'''' = -5.905e-03 eV nm^4
bending coefficient A = 0.01621 nm
cubic coefficient 2A^2-B = 0.003563 nm^2
branch from recurrence roots; angle is that of the chord from k0:
 depth 0.01 eV: q 0.4860, Im 0.4856, Re 0.00381 1/nm, angle 89.55 deg
 depth 0.03 eV: q 0.8418, Im 0.8397, Re 0.01136 1/nm, angle 89.22 deg
 depth 0.10 eV: q 1.5370, Im 1.5243, Re 0.03698 1/nm, angle 88.61 deg
 depth 0.30 eV: q 2.6621, Im 2.5997, Re 0.10400 1/nm, angle 87.71 deg
series at 0.10 eV: Im 1.5240, Re 0.03828 1/nm
driven chain at 0.10 eV: Im 1.5243, Re 0.03698 1/nm
remainder orders: Re 3.99, Im 4.99
solutions near k0 (contour count) = 2.0000
real-energy rays: quadratic 4, quartic 8
quartic minimum, downward branch angle = 45.03 deg
even local maximum, 0.01 eV above: Im = 0.5392 1/nm, |Re| < 1e-9: True
density tail length 1/(2 Im kappa) = 0.328 nm
neglected effects at the main depth:
 indirect gap (rough) = 1.10 eV, toy two-band factor (not silicon) = 0.9535
 transverse mass (rough) = 0.20 m_e, tail = 0.690 nm
 thermal energy at 300 K = 0.0259 eV, kT/(2 depth) = 0.129
 doping = 1.0e+17 cm^-3, band bending = 0.50 V
 relative permittivity (rough) = 12.0
 contact field = 0.123 MV/cm, depletion width = 81.4 nm
 field energy over one tail length = 0.00403 eV
 image energy at one tail length = 0.0915 eV
 image energy at 2 nm = 0.0150 eV
all good
```
